**Plaquette Wannier orbital of a CuO2 plane: overlaps, tails and bands**

The program treats the orthonormal orbital $\phi_0$ built from the oxygen plaquette combinations $P_{\mathbf R}$, with $A_{\mathbf k}=\sin^2(k_x/2)+\sin^2(k_y/2)$. Its overlaps $\lambda(\mathbf R)=\langle\phi_0|P_{\mathbf R}\rangle$ and expansion coefficients $\beta(\mathbf R)$ are zone averages of $A_{\mathbf k}^{1/2}\cos\mathbf k\cdot\mathbf R$ and $A_{\mathbf k}^{-1/2}\cos\mathbf k\cdot\mathbf R$. It asserts that the overlaps agree with a lattice-walk series and with direct orthogonalization of explicit oxygen vectors on an open cluster of 31 × 31 plaquettes. Further assertions cover the norm, neighbour orthogonality, the power-law tails and the logarithmic growth of the second moment. The two-band energies, together with the nonbonding level, are compared with a three-orbital Hamiltonian at three wave vectors. The output gives $\lambda(0)=0.9581$, a home-plaquette weight of 0.918 and a nearest-neighbour overlap of −0.1401. It also shows that cutting the copper-oxygen coupling after nearest neighbours leaves 0.795 eV at $\mathbf k=0$, where the full coupling vanishes.

## Verification by program

```python
"""Wannier orbital built from the oxygen plaquette combinations of a CuO2 plane.

Result under test: with A(k) = sin^2(kx/2) + sin^2(ky/2), the orthogonalized
orbital phi_0 has overlaps lam(R) = <phi_0|P_R> = BZ average of sqrt(A) cos(k.R)
and expansion coefficients beta(R) = BZ average of cos(k.R)/sqrt(A), where
P_R = (p(R+x/2) + p(R+y/2) - p(R-x/2) - p(R-y/2))/2. lam(0) is about 0.96.
Lengths are in units of the Cu-Cu spacing unless a unit is printed.
"""
import numpy as np
from scipy.special import gammaln

spacing = 4.0        # Cu-Cu distance, angstrom (round model value)
t_pd = 1.0           # Cu-O hopping, eV (round model value)
oxygen_level = 3.0   # oxygen level above the Cu level, eV (round model value)
reach = 42           # largest lattice coordinate in the coefficient tables
shells = [(0, 0), (1, 0), (1, 1), (2, 0), (2, 1), (2, 2), (3, 0)]


def norm_squared(kx, ky):
    return np.sin(kx / 2)**2 + np.sin(ky / 2)**2


# Brillouin-zone averages; k = pi v^3 crowds the nodes at the k = 0 singularity
nodes, weights = np.polynomial.legendre.leggauss(300)
v = (nodes + 1) / 2
k_nodes = np.pi * v**3
k_weights = weights / 2 * 3 * v**2
cosines = np.cos(np.outer(np.arange(reach + 1), k_nodes)) * k_weights
A_grid = norm_squared(k_nodes[:, None], k_nodes[None, :])
lam = cosines @ np.sqrt(A_grid) @ cosines.T
beta = cosines @ (1 / np.sqrt(A_grid)) @ cosines.T


def plaquettes(size, periodic):
    """Columns: plaquette vectors in the oxygen basis. Coordinates are doubled."""
    index = {}
    vectors = np.zeros((2 * size * (size + 1), size * size))
    for i in range(size):
        for j in range(size):
            for dx, dy, sign in [(1, 0, 1), (0, 1, 1), (-1, 0, -1), (0, -1, -1)]:
                place = (2 * i + dx, 2 * j + dy)
                if periodic:
                    place = (place[0] % (2 * size), place[1] % (2 * size))
                row = index.setdefault(place, len(index))
                vectors[row, i * size + j] += sign / 2
    return vectors, index


# Independent road: explicit oxygens on an open cluster, orthogonalized directly
size = 31
mid = size // 2
centre = mid * size + mid
vectors, oxygen_index = plaquettes(size, periodic=False)
overlap = vectors.T @ vectors
eigenvalues, modes = np.linalg.eigh(overlap)
root = (modes * np.sqrt(eigenvalues)) @ modes.T
inverse_root = (modes / np.sqrt(eigenvalues)) @ modes.T
cluster_orbital = vectors @ inverse_root[:, centre]

# Fourier sum of the explicit overlaps against the closed form of A(k)
offsets = np.arange(size) - mid
central_row = overlap[centre].reshape(size, size)
for kx, ky in [(0.7, 1.9), (2.6, -0.4)]:
    phase = np.exp(1j * (kx * offsets[:, None] + ky * offsets[None, :]))
    assert abs(np.sum(central_row * phase) - norm_squared(kx, ky)) < 1e-12
neighbour_overlap = overlap[centre, centre + 1]
assert abs(neighbour_overlap + 0.25) < 1e-12

# Overlaps of the orthogonalized orbital; edge effects fall as 1/size^3
cluster_lam = {}
for m, n in shells:
    cluster_lam[m, n] = root[centre, (mid + m) * size + mid + n]
    assert abs(cluster_lam[m, n] - lam[m, n]) < 5e-5

# Oxygen amplitudes on x bonds at (m + 1/2, n)
oxygen_amplitude = {}
for m, n in [(0, 0), (1, 0), (0, 1), (1, 1)]:
    oxygen_amplitude[m, n] = (beta[m, n] - beta[m + 1, n]) / 2
    row = oxygen_index[(2 * (mid + m) + 1, 2 * (mid + n))]
    assert abs(cluster_orbital[row] - oxygen_amplitude[m, n]) < 2e-4
home_weight = 4 * oxygen_amplitude[0, 0]**2
assert abs(home_weight - lam[0, 0]**2) < 1e-8

# A periodic lattice lacks exactly one independent plaquette orbital
periodic_vectors, _ = plaquettes(6, periodic=True)
periodic_rank = np.linalg.matrix_rank(periodic_vectors)
assert periodic_rank == 35


def walk_series(m, n, last):
    """Square root expanded in numbers of lattice walks from 0 to (m, n)."""
    first = m + n
    total = 1.0 if first == 0 else 0.0
    s = np.arange(first if first else 2, last + 1, 2, dtype=float)
    log_binomial = gammaln(s - 0.5) - gammaln(s + 1) - np.log(2 * np.sqrt(np.pi))
    log_walks = -s * np.log(4)
    for steps in [(s + m + n) / 2, (s + m - n) / 2]:
        log_walks += gammaln(s + 1) - gammaln(steps + 1) - gammaln(s - steps + 1)
    return total - np.sum(np.exp(log_binomial + log_walks))


# The neglected tail of the series is about 2e-7 at 4000 steps
for m, n in shells:
    assert abs(walk_series(m, n, 4000) - lam[m, n]) < 1e-6
assert lam.ravel()[1:].max() < 0

# Sum rule over the whole lattice
edge = np.where(np.arange(reach + 1) == 0, 1, 2)
multiplicity = np.outer(edge, edge)
sum_rule = np.sum(multiplicity * lam**2)
assert abs(sum_rule - 1) < 1e-6

# Symmetric orthogonalization keeps more of the plaquettes than Gram-Schmidt
mean_symmetric = np.trace(root) / size**2
mean_gram_schmidt = np.mean(np.diag(np.linalg.cholesky(overlap)))
assert mean_symmetric > mean_gram_schmidt + 0.01

# Power-law tails; lattice corrections are of relative order 1/R^2
tail_ratios = []
for m, n in [(20, 0), (15, 15)]:
    distance = np.hypot(m, n)
    ratio_lam = lam[m, n] * (-4 * np.pi * distance**3)
    ratio_beta = beta[m, n] * np.pi * distance
    tail_ratios.append((m, n, ratio_lam, ratio_beta))
    assert abs(ratio_lam - 1) < 0.02 and abs(ratio_beta - 1) < 0.02

# Full orbital on the infinite lattice: norm, orthogonality, second moment
coordinate = np.arange(-reach, reach + 1)
beta_full = beta[np.ix_(abs(coordinate), abs(coordinate))]
amp_x = (beta_full[:-1, :] - beta_full[1:, :]) / 2
amp_y = (beta_full[:, :-1] - beta_full[:, 1:]) / 2
half = coordinate[:-1] + 0.5
r2_x = half[:, None]**2 + coordinate[None, :]**2
r2_y = coordinate[:, None]**2 + half[None, :]**2
norm = np.sum(amp_x**2) + np.sum(amp_y**2)
shifted = np.sum(amp_x[1:] * amp_x[:-1]) + np.sum(amp_y[1:] * amp_y[:-1])
# the part of the orbital outside the table carries a weight of about 4e-5
assert abs(norm - 1) < 1e-4 and abs(shifted) < 1e-4


def second_moment(radius):
    return (np.sum((r2_x * amp_x**2)[r2_x < radius**2])
            + np.sum((r2_y * amp_y**2)[r2_y < radius**2]))


moments = {radius: second_moment(radius) for radius in (10, 20, 40)}
growth = moments[40] - moments[10]
growth_law = np.log(4) / (2 * np.pi)
# tolerance: a sharp circle cuts the discrete lattice unevenly
assert abs(growth - growth_law) < 0.01

# Bands: original lobe signs of d(x2-y2), px, py against the Wannier couplings
lobe_signs = [(0, 0.5, 0.0, -1), (0, -0.5, 0.0, 1), (1, 0.0, 0.5, 1), (1, 0.0, -0.5, -1)]


def coupling(kx, ky, table):
    steps = np.arange(reach + 1)
    waves = np.outer(np.cos(kx * steps), np.cos(ky * steps))
    return 2 * t_pd * np.sum(multiplicity * table * waves)


band_rows = []
for kx, ky in [(np.pi, np.pi), (np.pi, 0.0), (1.1, 2.0)]:
    three_band = np.diag([0, oxygen_level, oxygen_level]).astype(complex)
    for orbital, x, y, sign in lobe_signs:
        term = t_pd * sign * np.exp(1j * (kx * x + ky * y))
        three_band[0, 1 + orbital] += term
        three_band[1 + orbital, 0] += np.conj(term)
    direct = np.linalg.eigvalsh(three_band)
    V = coupling(kx, ky, lam)
    two_band = np.linalg.eigvalsh(np.array([[0, V], [V, oxygen_level]]))
    reduced = np.sort(np.append(two_band, oxygen_level))
    # the finite table leaves an error of a few 1e-4 eV in the coupling
    assert np.max(abs(direct - reduced)) < 1e-3
    band_rows.append((kx / np.pi, ky / np.pi, direct))

short_table = np.zeros_like(lam)
for m, n in [(0, 0), (1, 0), (0, 1)]:
    short_table[m, n] = lam[m, n]

print(f"Inputs: spacing {spacing:.1f} angstrom, t_pd {t_pd:.1f} eV, "
      f"oxygen level {oxygen_level:.1f} eV")
print(f"Overlap of neighbouring plaquettes: {neighbour_overlap:.4f}")
print("Shell (m,n), distance (angstrom), lam, beta, coupling 2 t_pd lam (eV):")
for m, n in shells:
    print(f"  ({m},{n}) {spacing * np.hypot(m, n):7.3f} {lam[m, n]:9.5f} "
          f"{beta[m, n]:8.5f} {2 * t_pd * lam[m, n]:9.5f}")
print("Same lam from the 31 x 31 open cluster:")
for m, n in shells[:4]:
    print(f"  ({m},{n}) {cluster_lam[m, n]:9.5f}")
print("Walk series for lam(0), longest walk kept and partial sum:")
for last in (2, 4, 6, 8, 4000):
    print(f"  {last:5d} {walk_series(0, 0, last):.6f}")
print(f"Weight on the home plaquette lam(0)^2: {home_weight:.5f}")
print(f"Sum of lam^2 over four nearest neighbours: {4 * lam[1, 0]**2:.5f}")
print(f"Sum of lam^2 over the table: {sum_rule:.7f}")
print("Oxygen amplitude on x bonds at (m+1/2, n), in spacings:")
for (m, n), value in oxygen_amplitude.items():
    print(f"  ({m + 0.5:.1f},{n}) {value:.5f}")
print(f"Cluster mean overlap, symmetric: {mean_symmetric:.4f}")
print(f"Cluster mean overlap, Gram-Schmidt taken row by row: {mean_gram_schmidt:.4f}")
print(f"Independent orbitals on periodic 6 x 6 lattice: {periodic_rank} of 36")
print("Ratio to tail laws at (m,n): lam, beta:")
for m, n, ratio_lam, ratio_beta in tail_ratios:
    print(f"  ({m},{n}) {ratio_lam:.4f} {ratio_beta:.4f}")
print(f"Norm of phi_0 inside the table: {norm:.6f}")
print(f"Overlap of phi_0 with its neighbour inside the table: {shifted:.1e}")
print("Second moment inside a radius (spacings), in angstrom^2:")
for radius, value in moments.items():
    print(f"  {radius:3d} {value * spacing**2:.3f}")
print(f"Growth from 10 to 40 spacings: {growth * spacing**2:.3f} angstrom^2")
print(f"Logarithmic law for this growth: {growth_law * spacing**2:.3f} angstrom^2")
print("Bands at k (units of pi/spacing), three energies in eV:")
for kx, ky, energies in band_rows:
    print(f"  ({kx:.3f},{ky:.3f}) " + " ".join(f"{e:8.4f}" for e in energies))
print("Coupling at k=(0,0) and (pi,pi), in eV:")
print(f"  cut after nearest neighbours: {coupling(0, 0, short_table):.4f} "
      f"{coupling(np.pi, np.pi, short_table):.4f}")
print(f"  exact 2 t_pd sqrt(A): {2 * t_pd * np.sqrt(norm_squared(0, 0)):.4f} "
      f"{2 * t_pd * np.sqrt(norm_squared(np.pi, np.pi)):.4f}")
print("verified")
```

Printed output:

```
Inputs: spacing 4.0 angstrom, t_pd 1.0 eV, oxygen level 3.0 eV
Overlap of neighbouring plaquettes: -0.2500
Shell (m,n), distance (angstrom), lam, beta, coupling 2 t_pd lam (eV):
  (0,0)   0.000   0.95809  1.28576   1.91618
  (1,0)   4.000  -0.14009  0.32767  -0.28019
  (1,1)   5.657  -0.02351  0.21014  -0.04701
  (2,0)   8.000  -0.01373  0.16502  -0.02745
  (2,1)   8.944  -0.00685  0.13962  -0.01370
  (2,2)  11.314  -0.00327  0.11021  -0.00654
  (3,0)  12.000  -0.00353  0.10807  -0.00706
Same lam from the 31 x 31 open cluster:
  (0,0)   0.95810
  (1,0)  -0.14009
  (1,1)  -0.02350
  (2,0)  -0.01372
Walk series for lam(0), longest walk kept and partial sum:
      2 0.968750
      4 0.963257
      6 0.961254
      8 0.960275
   4000 0.958092
Weight on the home plaquette lam(0)^2: 0.91794
Sum of lam^2 over four nearest neighbours: 0.07850
Sum of lam^2 over the table: 1.0000000
Oxygen amplitude on x bonds at (m+1/2, n), in spacings:
  (0.5,0) 0.47905
  (1.5,0) 0.08133
  (0.5,1) 0.05877
  (1.5,1) 0.03526
Cluster mean overlap, symmetric: 0.9601
Cluster mean overlap, Gram-Schmidt taken row by row: 0.9034
Independent orbitals on periodic 6 x 6 lattice: 35 of 36
Ratio to tail laws at (m,n): lam, beta:
  (20,0) 1.0035 1.0003
  (15,15) 0.9982 0.9996
Norm of phi_0 inside the table: 0.999963
Overlap of phi_0 with its neighbour inside the table: -3.7e-05
Second moment inside a radius (spacings), in angstrom^2:
   10 9.712
   20 11.458
   40 13.222
Growth from 10 to 40 spacings: 3.510 angstrom^2
Logarithmic law for this growth: 3.530 angstrom^2
Bands at k (units of pi/spacing), three energies in eV:
  (1.000,1.000)  -1.7016   3.0000   4.7016
  (1.000,0.000)  -1.0000   3.0000   4.0000
  (0.350,0.637)  -0.9850   3.0000   3.9850
Coupling at k=(0,0) and (pi,pi), in eV:
  cut after nearest neighbours: 0.7954 3.0369
  exact 2 t_pd sqrt(A): 0.0000 2.8284
verified
```
